**Two-state population of a biased proton double well, tested on a grid**

The program tests $p=(1+\epsilon/\sqrt{\epsilon^2+\Delta^2})/2$, where $p$ is the ground-state population of the lower localized state, $\epsilon$ the energy difference of the localized states and $\Delta$ the level splitting at zero bias. It asserts the formula against direct diagonalization of 2×2 matrices for both signs of the bias, and checks the weak- and strong-bias limits. It then solves the one-dimensional Schrödinger equation for a quartic double well and asserts that the populations, half-space probabilities and thermal averages agree with the two-state results within 0.01. The mean position, taken from the slope of the full ground energy, must agree within 5 %. For a slow classical polarization coordinate, the program compares the self-consistent solution with a direct minimization of the energy and tests the self-trapping threshold on either side. At 1 MV/cm the output gives $\Delta=5.39$ meV, $\epsilon=6.19$ meV and $p=0.877$, both from the formula and on the grid. It also shows that temperature, a nearby ion, slow polarization and a 0.01 nm change of the oxygen distance are large effects for this example; the ion field and the reorganization energy are rough estimates.

## Numerical verification

```python
# Result under test: for a proton in a double well with two localized states
# R (lower) and L, H = -(eps/2) sigma_z - (Delta/2) sigma_x, the ground state
# has population p = (1 + eps/sqrt(eps^2 + Delta^2))/2 in R.
# eps   : energy difference of the localized levels (eV)
# Delta : level splitting at zero bias (eV)
# x01   : position matrix element between the two lowest unbiased states (nm)
# The formula is compared with 2x2 diagonalization and with the full
# one-dimensional Schroedinger equation on a grid. Energies eV, lengths nm.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

KINETIC = const.hbar**2 / (2 * const.m_p) / const.e * 1e18   # eV nm^2
K_B = const.k / const.e                                      # eV/K
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
MV_CM = 0.1                                                  # V/nm per MV/cm


def population(eps, delta):
    return 0.5 * (1 + eps / np.hypot(eps, delta))


def two_state_matrix(eps, delta):
    return np.array([[-eps / 2, -delta / 2], [-delta / 2, eps / 2]])


def solve_well(half_distance, barrier, field=0.0, points=160, box=0.10):
    """Sinc-grid solution; field in MV/cm pushes the proton to x > 0."""
    step = 2 * box / points
    x = (np.arange(points) - (points - 1) / 2) * step
    diff = np.arange(points)[:, None] - np.arange(points)[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    kinetic = np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2)
    kinetic = kinetic * KINETIC / step**2
    potential = barrier * ((x / half_distance)**2 - 1)**2 - field * MV_CM * x
    energies, states = np.linalg.eigh(kinetic + np.diag(potential))
    return x, energies, states


# --- two-state algebra against direct diagonalization ---
for eps in (-3.0, -0.4, 0.0, 0.2, 1.0, 7.0):
    for delta in (0.3, 1.0, 2.5):
        vec = np.linalg.eigh(two_state_matrix(eps, delta))[1][:, 0]
        lower = 0 if eps >= 0 else 1
        assert abs(vec[lower]**2 - population(abs(eps), delta)) < 1e-12
weak = np.linalg.eigh(two_state_matrix(0.01, 1.0))[1][0, 0]**2
strong = np.linalg.eigh(two_state_matrix(20.0, 1.0))[1][1, 0]**2
assert abs(weak - (0.5 + 0.01 / 2)) < 1e-6          # next term is cubic
assert abs(strong * 4 * 20.0**2 - 1) < 3e-3         # next term is 3/(4*400)

# --- unbiased well: splitting, localized states, matrix elements ---
oxygen_distance = 0.27
oh_distance = 0.10
a = (oxygen_distance - 2 * oh_distance) / 2
barrier = 0.30
x, levels, states = solve_well(a, barrier)
phi0 = states[:, 0] * np.sign(states[:, 0].sum())
phi1 = states[:, 1] * np.sign(states[:, 1] @ x)
right, left = (phi0 + phi1) / np.sqrt(2), (phi0 - phi1) / np.sqrt(2)
Delta = levels[1] - levels[0]
x01 = phi0 @ (x * phi1)
kappa = 2 * np.sum((phi0 * phi1)[x > 0])
other = solve_well(a, barrier, points=130, box=0.09)[1]
assert abs((other[1] - other[0]) / Delta - 1) < 1e-6
assert abs(right @ (x * left)) < 1e-10

# --- biased well: full solution against the two-state formula ---
table = []
for field in (0.3, 1.0, 3.0):
    eps = 2 * field * MV_CM * x01
    _, e_full, s_full = solve_well(a, barrier, field)
    ground = s_full[:, 0]
    p_full = (right @ ground)**2
    half_full = np.sum(ground[x > 0]**2)
    leak = 1 - p_full - (left @ ground)**2
    p_two = population(eps, Delta)
    half_two = 0.5 * (1 + kappa * eps / np.hypot(eps, Delta))
    assert abs(p_full - p_two) < 0.01        # finite coupling to higher levels
    assert abs(half_full - half_two) < 0.01
    table.append((field, eps, p_two, p_full, half_two, half_full, leak))

field = 1.0
eps = 2 * field * MV_CM * x01
gap = np.hypot(eps, Delta)
p_ground = population(eps, Delta)
_, e_full, s_full = solve_well(a, barrier, field)
p_full = (right @ s_full[:, 0])**2

# mean position from the slope of the full ground energy
h = 0.01
slope = (solve_well(a, barrier, field + h)[1][0]
         - solve_well(a, barrier, field - h)[1][0]) / (2 * h * MV_CM)
x_mean_two = x01 * eps / gap
assert abs(-slope / x_mean_two - 1) < 0.05   # higher levels add polarizability

# bias taken from the potential minima instead of the localized levels
tilted = [4 * barrier / a**4, 0, -4 * barrier / a**2, -field * MV_CM]
roots = np.sort(np.roots(tilted).real)
v_min = [barrier * ((r / a)**2 - 1)**2 - field * MV_CM * r
         for r in (roots[0], roots[2])]
eps_minima = v_min[0] - v_min[1]
p_minima = population(eps_minima, Delta)
assert abs(p_minima - p_full) > abs(p_ground - p_full)

# field for 95 % localization
s = 2 * 0.95 - 1
eps95 = Delta * s / np.sqrt(1 - s**2)
field95 = eps95 / (2 * MV_CM * x01)
ground95 = solve_well(a, barrier, field95)[2][:, 0]
p95_full = (right @ ground95)**2
assert abs(p95_full - 0.95) < 0.01

# --- temperature: Gibbs average over all grid levels ---
thermal = []
for temp in (10.0, 100.0, 295.0, 383.0):
    weights = np.exp(-(e_full - e_full[0]) / (K_B * temp))
    weights /= weights.sum()
    p_gibbs = weights @ (right @ s_full)**2
    p_temp = 0.5 * (1 + eps / gap * np.tanh(gap / (2 * K_B * temp)))
    assert abs(p_gibbs - p_temp) < 0.01      # higher levels hold a small weight
    thermal.append((temp, K_B * temp, p_temp, p_gibbs, weights[2:].sum()))

# --- field of a neighbouring ion (screened point charge) ---
ion_distance, eps_static, eps_fast = 1.0, 4.0, 2.5
ion_field = COULOMB / (eps_static * ion_distance**2) / MV_CM
ion_bias = 2 * ion_field * MV_CM * x01

# --- slow polarization: dipole change in a spherical cavity ---
cavity = 0.30


def reaction(dielectric):
    return (dielectric - 1) / (2 * dielectric + 1)


reorg = (COULOMB * (2 * x01)**2 / cavity**3
         * (reaction(eps_static) - reaction(eps_fast)))
u_grid = np.linspace(-1.2, 1.2, 4801)


def relaxed_coordinate(bias, delta, lam):
    mats = np.array([two_state_matrix(bias + lam * u, delta) for u in u_grid])
    surface = lam * u_grid**2 / 4 + np.linalg.eigvalsh(mats)[:, 0]
    return u_grid[np.argmin(surface)]


u_self = brentq(lambda u: u - (eps + reorg * u)
                / np.hypot(eps + reorg * u, Delta), 0, 1)
u_min = relaxed_coordinate(eps, Delta, reorg)
assert abs(u_self - u_min) < 1e-3            # coordinate grid step is 5e-4
total_bias = eps + reorg * u_self
p_relaxed = population(total_bias, Delta)
vec = np.linalg.eigh(two_state_matrix(eps + reorg * u_min, Delta))[1][:, 0]
assert abs(vec[0]**2 - p_relaxed) < 1e-3
assert abs(relaxed_coordinate(0.0, 1.0, 0.8)) < 1e-3
assert abs(relaxed_coordinate(0.0, 1.0, 1.2)) > 0.3

# --- oxygen distance changed, well curvature kept ---
stretched = []
for change in (-0.01, 0.01):
    a_new = a + change / 2
    e_new = solve_well(a_new, barrier * (a_new / a)**2)[1]
    stretched.append((change, barrier * (a_new / a)**2, e_new[1] - e_new[0]))

# --- output ---
print(f"Oxygen-oxygen distance: {oxygen_distance:.2f} nm")
print(f"O-H distance: {oh_distance:.2f} nm")
print(f"Distance between potential minima: {2*a:.3f} nm")
print(f"Barrier V0: {barrier:.2f} eV")
print(f"Lowest level above the minima: {levels[0]:.4f} eV")
print(f"Splitting Delta: {1e3*Delta:.3f} meV")
print(f"Third level above lowest: {1e3*(levels[2]-levels[0]):.1f} meV")
print(f"Tunnelling period h/Delta: {const.h/(Delta*const.e)*1e12:.3f} ps")
print(f"Matrix element x01: {x01:.5f} nm")
print(f"Half-space factor kappa: {kappa:.4f}")
print("Fields: eps; p formula, p grid; P(x>0) formula, grid; leakage")
for f, b, p2, pf, h2, hf, lk in table:
    print(f"  {f:.1f} MV/cm: {1e3*b:.3f} meV; {p2:.4f}, {pf:.4f}; "
          f"{h2:.4f}, {hf:.4f}; {lk:.1e}")
print(f"Main example, field: {field:.1f} MV/cm")
print(f"Gap sqrt(eps^2+Delta^2): {1e3*gap:.3f} meV")
print(f"Ratio eps/gap: {eps/gap:.4f}")
print(f"Mean position, two-state: {x_mean_two:.5f} nm")
print(f"Mean position, energy slope on grid: {-slope:.5f} nm")
print(f"Bias of potential minima: {1e3*eps_minima:.3f} meV")
print(f"p if that bias is used: {p_minima:.4f}")
print(f"Bias for p = 0.95: {1e3*eps95:.3f} meV")
print(f"Field for p = 0.95: {field95:.3f} MV/cm")
print(f"Grid p at that field: {p95_full:.4f}")
print("Temperature: kT; p formula, p grid; weight of higher levels")
for t, kt, pt, pg, wh in thermal:
    print(f"  {t:.0f} K: {1e3*kt:.2f} meV; {pt:.4f}, {pg:.4f}; {wh:.1e}")
print(f"Ion distance: {ion_distance:.1f} nm")
print(f"Static, fast permittivity: {eps_static:.1f}, {eps_fast:.1f}")
print(f"Ion field: {ion_field:.2f} MV/cm")
print(f"Ion bias: {1e3*ion_bias:.2f} meV")
print(f"p with ion bias alone: {population(ion_bias, Delta):.4f}")
print(f"Cavity radius: {cavity:.2f} nm")
print(f"Reorganization energy: {1e3*reorg:.2f} meV")
print(f"Reorganization energy / Delta: {reorg/Delta:.2f}")
print(f"Relaxed coordinate u: {u_self:.4f}")
print(f"Total bias after relaxation: {1e3*total_bias:.2f} meV")
print(f"p after relaxation: {p_relaxed:.4f}")
for change, v_new, d_new in stretched:
    print(f"O-O change {change:+.2f} nm: barrier {v_new:.3f} eV, "
          f"Delta {1e3*d_new:.3f} meV")
print("OK")
```

Output:

```
Oxygen-oxygen distance: 0.27 nm
O-H distance: 0.10 nm
Distance between potential minima: 0.070 nm
Barrier V0: 0.30 eV
Lowest level above the minima: 0.1297 eV
Splitting Delta: 5.394 meV
Third level above lowest: 186.4 meV
Tunnelling period h/Delta: 0.767 ps
Matrix element x01: 0.03095 nm
Half-space factor kappa: 0.9918
Fields: eps; p formula, p grid; P(x>0) formula, grid; leakage
  0.3 MV/cm: 1.857 meV; 0.6628, 0.6628; 0.6614, 0.6614; 8.0e-07
  1.0 MV/cm: 6.191 meV; 0.8770, 0.8771; 0.8739, 0.8740; 1.3e-05
  3.0 MV/cm: 18.572 meV; 0.9802, 0.9803; 0.9762, 0.9768; 1.6e-04
Main example, field: 1.0 MV/cm
Gap sqrt(eps^2+Delta^2): 8.211 meV
Ratio eps/gap: 0.7539
Mean position, two-state: 0.02334 nm
Mean position, energy slope on grid: 0.02340 nm
Bias of potential minima: 7.000 meV
p if that bias is used: 0.8960
Bias for p = 0.95: 11.138 meV
Field for p = 0.95: 1.799 MV/cm
Grid p at that field: 0.9502
Temperature: kT; p formula, p grid; weight of higher levels
  10 K: 0.86 meV; 0.8769, 0.8770; 2.5e-95
  100 K: 8.62 meV; 0.6671, 0.6671; 2.5e-10
  295 K: 25.42 meV; 0.5604, 0.5601; 3.8e-04
  383 K: 33.00 meV; 0.5467, 0.5455; 2.1e-03
Ion distance: 1.0 nm
Static, fast permittivity: 4.0, 2.5
Ion field: 3.60 MV/cm
Ion bias: 22.29 meV
p with ion bias alone: 0.9860
Cavity radius: 0.30 nm
Reorganization energy: 17.03 meV
Reorganization energy / Delta: 3.16
Relaxed coordinate u: 0.9731
Total bias after relaxation: 22.76 meV
p after relaxation: 0.9865
O-O change -0.01 nm: barrier 0.220 eV, Delta 17.967 meV
O-O change +0.01 nm: barrier 0.392 eV, Delta 1.188 meV
OK
```
